## Appendix: Response of a confined ion to joint coordinate–temperature scaling

**Scaling.** We use Hartree atomic units, temperature $\tau$ and $k_B=1$. Define

$$F^{\tau,\lambda}[n]=\min_{\hat\Gamma\to n}\operatorname{Tr}\hat\Gamma\,(\hat T+\lambda\hat W+\tau\ln\hat\Gamma),$$

with kinetic energy $\hat T$ and Coulomb repulsion $\hat W$. The minimum, assumed to exist, runs over fermionic statistical operators of density $n$, either grand-canonical or of fixed electron number. The $\lambda=0$ minimiser defines the kinetic energy $T_s$, entropy $S_s$ and exchange free energy $A_x=\langle\hat W\rangle-U$, where $U$ is the Hartree energy. Further, $A_{xc}^{\tau,\lambda}=F^{\tau,\lambda}-F^{\tau,0}-\lambda U$.

A unitary dilation maps operators of density $n$ one-to-one onto those of density $n_\gamma(\mathbf r)=\gamma^3n(\gamma\mathbf r)$, $\gamma>0$. It multiplies $\langle\hat T\rangle$ by $\gamma^2$, multiplies $\langle\hat W\rangle$ and $U$ by $\gamma$, and preserves entropy. Hence $F^{\tau,\lambda}[n_\gamma]=\gamma^2F^{\tau/\gamma^2,\lambda/\gamma}[n]$, minimisers map onto minimisers, and

$$T_s^\tau[n_\gamma]=\gamma^2T_s^{\tau/\gamma^2}[n],\quad S_s^\tau[n_\gamma]=S_s^{\tau/\gamma^2}[n],\quad A_x^\tau[n_\gamma]=\gamma A_x^{\tau/\gamma^2}[n].\tag{1}$$

Dilating $n_{1/\lambda}$ by $\gamma=\lambda$ gives

$$A_{xc}^{\tau,\lambda}[n]=\lambda^2A_{xc}^{\tau/\lambda^2,1}[n_{1/\lambda}].\tag{2}$$

**Question.** One electron (fixed number) moves in the potential $-Z/r$ inside a hard sphere of radius $R$. Its Gibbs state is the minimiser for its own density. Since $\langle\hat W\rangle=0$, $A_x=-U$ and $A_{xc}^{\tau,\lambda}=-\lambda U$. The reference has $Z$ = 4, $R$ = 0.5, $\tau$ = 6. What happens under:

- (a) $(Z,R,\tau)\to(\gamma Z,R/\gamma,\gamma^2\tau)$ with $\gamma=5/4$;
- (b) the same compression at fixed $\tau$;
- (c) expansion, $\gamma=3/4$, at fixed $\tau$;
- (d) lowering $\lambda$ from 1 to $4/5$ at fixed $n$ and $\tau$?

For numbers we assume a model with shells 1s, 2p, 2s, 3d, 4f and 3p, whose reduced radial functions are expanded in $x^{l+1+i}(1-x)$, with $x=r/R$ and $i=0,\dots,4$.

**Reasoning.** The new Hamiltonian is $\gamma^2$ times the dilated old one. Its Gibbs density at temperature $\tau'$ is therefore the dilated old density at $\tau'/\gamma^2$, and Eq. (1) gives

$$X(\gamma Z,R/\gamma,\tau')=\gamma^kX(Z,R,\tau'/\gamma^2),$$

with $k=2,0,1$ for $X=T_s,S_s,A_x$.

(a) Populations are unchanged: $T_s$ grows by the factor $25/16$, $S_s$ stays constant, and the negative $A_x$ is multiplied by $5/4$.

(b) This is cooling to $\tau/\gamma^2$ followed by dilation. At fixed Hamiltonian $\partial S_s/\partial\tau=\operatorname{Var}(\hat H)/\tau^3>0$, so the entropy falls. To estimate sizes, keep 1s and 2p (labels 1, 2), with reference gap $\Delta$ = 27.2 and 2p population $p=3/(3+e^{\gamma^2\Delta/\tau})$:

$$T_s\approx\gamma^2[(1-p)t_1+pt_2],$$

$$S_s-\ln2\approx-(1-p)\ln(1-p)-p\ln(p/3),$$

$$A_x\approx-\tfrac{\gamma}{2}[(1-p)^2J_{11}+2p(1-p)J_{12}+p^2J_{22}].$$

Here $\ln2$ is the spin entropy. The reference kinetic energies are $t_1$ = 22.6 and $t_2$ = 40.8; the Coulomb integrals between spherically averaged shell densities are $J_{11}$ = 4.18, $J_{12}$ = 3.47 and $J_{22}$ = 3.15. Cooling lowers $p$. Because $t_1<t_2$ and $J_{11}>J_{12}>J_{22}$, the factor on $T_s$ should lie below $\gamma^2$ and that on $A_x$ above $\gamma$.

(c) Expansion acts as heating followed by dilation: the entropy rises and both inequalities reverse.

(d) The density $n_{1/\lambda}$ at $\tau/\lambda^2$ is case (a). Equation (2) multiplies $A_{xc}$ by $(4/5)^2(5/4)=4/5$, raising it by $U/5$.

**Calculation.** Diagonalising each ion separately and taking Boltzmann averages gives the following model values, with two-shell estimates in parentheses.

| Case | $T_s$ | $S_s-\ln2$ | $A_x$ |
|---|---|---|---|
| Reference | 23.16 | 0.179 | -2.069 |
| (a) | 36.18 | 0.179 | -2.587 |
| (b) | 35.33 (35.33) | 0.020 (0.020) | -2.613 (-2.613) |
| (c) | 15.34 (14.63) | 0.861 (0.694) | -1.457 (-1.473) |

In (b), $T_s$ and $A_x$ change by factors 1.525 (below $25/16$) and 1.263 (above $5/4$). In (c) the factors are 0.663 (above $9/16$) and 0.704 (below $3/4$). For (d), Eq. (2) and row (a) give $A_{xc}$ = -1.656, equal to $-\lambda U$ and a rise of 0.414 hartree.